Fitting pair distances to start a migration path without atomic collisions

A search for a migration saddle can start from a chain of structures between two known minima. If each atom is moved along a straight line between its end positions, two atoms can be driven into each other although they are well separated at both ends. The first electronic-structure calculation then meets enormous forces, or coincident nuclei for which no energy exists. In the example below, an oxygen atom that keeps a bond of 1.65 Å to a silicon atom at both ends is brought to 0.88 Å from it halfway. In the restricted Hartree–Fock calculation used below, the largest atomic force there is about 311 eV/Å.

The remedy is to interpolate distances instead of positions, and to fit each structure to them before any physical force is computed. This removes the collision in the example, but it is not an unconditional guarantee. The analysis below separates what is guaranteed from what must be checked.

**Why straight interpolation shortens distances**

Let A and B be the end structures, with every atom carrying the same label in both. The path has K+1 images, numbered k = 0 to K, and λ = k/K. For one pair of atoms let v_A and v_B be the separation vectors at the ends, d_A and d_B their lengths, and Δ = v_B − v_A. Straight interpolation gives v = v_A + λΔ, so that

d² = d_A² + 2λ v_A·Δ + λ²|Δ|².

Setting λ = 1 gives d_B² = d_A² + 2v_A·Δ + |Δ|². Solving this for 2v_A·Δ and substituting yields

d² = (1−λ)d_A² + λd_B² − λ(1−λ)|Δ|².

The last term is the cause of the trouble: a vector that turns has a large Δ even if its length is unchanged. For d_A = d_B and a turn through an angle θ, the middle distance is d_A cos(θ/2). It vanishes for θ = 180°.

Now define the target distance

t = (1−λ)d_A + λd_B.

It is an average of two positive lengths and cannot be smaller than the shorter one. To compare it with the straight path, write v = (1−λ)v_A + λv_B and expand both squares. The terms in (1−λ)² and λ² cancel, which leaves

t² − d² = 2λ(1−λ)d_A d_B(1 − cos θ) ≥ 0.

The straight path therefore never makes a pair longer than its target. It reaches the target at an interior image only if the separation vector does not turn.

The targets depend on distances alone, so rotating or translating an end structure does not change them. The straight path does depend on the relative orientation of the ends. In the example B is first rotated and translated onto A by least squares, which minimises the total squared displacement of the atoms. This does not minimise the turning of any single pair.

**The fitting function and its forces**

For N atoms there are N(N−1)/2 distances but, for a nonlinear molecule, 3N−6 internal coordinates. For N = 12 these numbers are 66 and 30. In general the targets cannot all be met, and the image has to be a compromise. It is found by lowering

S = Σ (t − d)²/d⁴,

where the sum runs over all pairs, and t belongs to the image being fitted. S has the unit Å⁻² and is not a physical energy.

The weight does two things. First, a small relative misfit ε, with d ≈ t(1+ε), costs about ε²/t², so short pairs count more than long ones. Second, S diverges as t²/d⁴ when two atoms meet. Without the weight a collision would cost the finite amount t², and a small relative misfit would cost t²ε², which favours the long pairs.

For one pair, the product rule gives

dS/dd = −2(t−d)/d⁴ − 4(t−d)²/d⁵.

Taking out the common factor −2(t−d)/d⁵ leaves d + 2(t−d) = 2t−d in the bracket. Hence

dS/dd = −2(t−d)(2t−d)/d⁵.

The fitting force along the separation is −dS/dd. It repels for d < t and attracts for t < d < 2t. Beyond 2t it repels again, because the falling weight then outweighs the growing misfit. A pair stretched past twice its target would be driven further apart. The straight start has d ≤ t for every pair and is on the safe side, but a long minimisation step could cross 2t. In the example all pairs were below 2t both at the start and after the fit.

The Cartesian gradient follows from the chain rule. If v = r_i − r_j, then ∂d/∂r_i = v/d and ∂d/∂r_j = −v/d. Each pair adds (dS/dd)v/d to the gradient on atom i and the opposite vector to that on atom j. At the straight middle image this gradient agreed with central differences of S to 7.1×10⁻⁹ Å⁻³.

**A lower bound on every distance**

Suppose that the minimiser accepts only steps that do not raise S, and let S₀ be the finite starting value. All terms of S are nonnegative, so each one is at most S₀. For a pair with d < t, put q = √S₀ and take the square root:

(t−d)/d² ≤ q, or qd² + d − t ≥ 0.

The quadratic has one positive root, and d must not lie below it:

d ≥ [−1 + √(1+4qt)]/(2q).

Multiplying numerator and denominator by 1 + √(1+4qt) turns the numerator into 4qt, and therefore

d ≥ 2t/[1 + √(1+4qt)].

The right-hand side is at most t, so the bound also holds for pairs with d ≥ t. For small q it tends to t(1−qt). For large q it tends to √(t/q), so a worse start gives a weaker guarantee. If two atoms coincide at the start, S₀ is infinite and there is no guarantee.

The same argument can be used after the fit, with q = √S taken from the final value. It then also limits stretching. For t < d < 2t the inequality (d−t)/d² ≤ q means qd² − d + t ≥ 0. If 4qt < 1, this quadratic has two positive roots, the smaller below 2t and the larger above it. The distance must then lie below the smaller root:

d ≤ 2t/[1 + √(1−4qt)].

The condition 4qt < 1 is the same as S < 1/(16t²), the height of the single-pair term at d = 2t. The final S thus bounds the error of any distance in both directions, provided that d < 2t and that this condition holds.

The lower bound concerns accepted structures, not trial points inside a line search. It also concerns one image at a time. If the images are coupled by elastic-band springs during the fit, a step may raise the S of an individual image, and the argument no longer applies. The images below were fitted independently.

**Collisions between images**

A sequence of good images can still conceal a collision. Let a pair have separation v₀ in one image and v₁ in the next, and let w = v₁ − v₀. On the straight piece joining them the squared distance is |v₀ + sw|², with 0 ≤ s ≤ 1. Its derivative, 2w·(v₀ + sw), vanishes at

s = −v₀·w/|w|².

If this value lies outside the interval, the nearer end point is used instead.

Consider two atoms alone, whose separation changes from +1.65 Å to −1.65 Å along a line, with K = 5. The straight images have separations of ±0.99 Å and ±0.33 Å between the ends. The fitting force acts along the line, so each image slides outwards to the end on its own side. Every fitted image has the correct distance of 1.65 Å, yet the closest approach between images is zero. An even K would have placed one image at the collision itself, where S is infinite.

A waypoint off the line repairs this. Let the moving atom pass through a point 0.825 Å to the side, halfway along. The two images next to the middle then start at x = ±0.33 Å and y = 0.66 Å. The fit changes their lengths but not their directions, which make angles of arctan(0.33/0.66) = 26.6° with the y axis. The chord between them comes within 1.65 cos 26.6° = 1.48 Å of the other atom, in agreement with the computed closest approach.

**The procedure**

1. Match the atom labels, align the ends and interpolate the positions.
2. If atoms coincide or pass head-on, add an off-line waypoint.
3. For each interior image, form the targets and lower S until its gradient is small.
4. Check the distances in the images and on the segments between them.
5. Only then compute physical energies and forces.

**Oxygen passing a silicon atom**

Interstitial oxygen in silicon moves from one Si–Si bond to a neighbouring one that shares a silicon atom. A small molecular fragment with this step is H₃Si–O–SiH₂–SiH₃, which changes into its mirror image with the labels kept. The ends are constructed with tetrahedral angles at silicon, a straight Si–O–Si bridge, and bonds of 1.65 Å (Si–O), 2.35 Å (Si–Si) and 1.48 Å (Si–H). They are not relaxed. The path has seven images including the ends.

For the central Si–O pair |Δ| = 2.794 Å. At the middle of the straight path

d² = 1.65² − 2.794²/4 = 2.7225 − 1.9516 = 0.771 Å²,

so d = 0.878 Å, or 53% of the target. This value depends on the alignment. If the directions of the silicon framework are held fixed instead, the Si–O vector turns through the tetrahedral angle and d = 1.65 cos 54.7° = 0.95 Å, which is still a collision. The straight start has S₀ = 1.0207 Å⁻², of which this one pair supplies (1.65−0.878)²/0.878⁴ ≈ 1.00 Å⁻². With q = 1.0103 Å⁻¹ the lower bound is

2(1.65)/[1 + √(1 + 4(1.0103)(1.65))] = 3.30/3.769 = 0.876 Å.

The bound lies just below the starting distance because the colliding pair supplies nearly all of S₀. It says that the fit cannot make this contact appreciably worse; it does not say that the fit will cure it. The cure comes from the descent itself, which ends at 1.607 Å (0.161 nm). At every accepted step of all five interior images, S was tested to stay at or below its starting value and all distances to respect their bounds.

The final value is S = 0.00567 Å⁻², so q = 0.0753 Å⁻¹ and 4qt = 0.497. The two bounds after the fit are 3.30/2.224 = 1.48 Å and 3.30/1.709 = 1.93 Å. They enclose the actual distance. The upper bound exists only for pairs whose target is below 1/(4q) = 3.3 Å, so the longer pairs of the fragment have only the lower one. The lower one alone shows, without inspection of the structure, that this contact is no longer a collision. Between images the closest Si–O approach is 1.585 Å, compared with 0.878 Å on the straight path.

The compromise is visible in other pairs. The oxygen and the outer silicon atom it leaves are 2.415 Å apart, while their target is 2.470 Å. Over all pairs of the middle image, the ratio d/t runs from 0.944 to 1.099. When the weight alone was removed, with the start and targets held fixed, the central Si–O distance came out as 1.365 Å. The weight therefore matters here even though the unweighted fit also moves the atoms apart.

The middle image has no negative internal curvature of S, so symmetry has not held it at a saddle of the fitting function. Its softest curvature is 0.00086 Å⁻⁴, whereas the term of a single Si–O pair at its target has the second derivative 2/t⁴ = 0.27 Å⁻⁴ with respect to its distance d. Soft directions limit the accuracy of the fit. Each of the 36 gradient components was required to be below 10⁻⁵ Å⁻³, which allows a gradient norm of 6×10⁻⁵ Å⁻³. To first order this permits a displacement of 6×10⁻⁵/0.00086 ≈ 0.07 Å along the softest direction. This is a worst case allowed by that requirement, not an observed error. Distances in mirror-related images were required to agree within 0.002 Å, and they did.

**What the physical forces show**

Restricted Hartree–Fock energies in the 3-21G basis, relative to the unrelaxed end, are 6.3, 35.2 and 66.2 eV for the first three interior images of the straight path. The fitted images give 1.2, 4.0 and 7.5 eV. These values, and the other restricted results below, belong to the solutions to which the calculations converged; lower restricted solutions were not searched for. At the middle image the largest atomic force falls from 311 to 0.9 eV/Å; at the constructed end it is 0.5 eV/Å.

The small force at the fitted middle needs care. If the electronic state shares the mirror symmetry of the structure, the force along any displacement that is odd under the mirror, including progress along the path, vanishes there by symmetry. Forces at the neighbouring images were not computed. The energy still rises by 3.5 eV over the last interval before the middle, more than over either earlier one. Seven images are therefore too widely spaced to show the shape of the maximum, and the small force at the middle says nothing about the forces a short distance to either side.

The restricted singlet is not the lowest state found. At the fitted middle an unrestricted triplet lies 1.5 eV below it. Hartree–Fock leaves out the correlation between electrons of opposite spin. This omission tends to favour the triplet, so the result does not settle the order of the states. It does show that a closed-shell description is unsafe at this geometry, and that a physical path search must treat the spin state explicitly.

The removal of the collision does not depend on these details. The fit lowers the middle energy by 58.7 eV in RHF/3-21G, by 54.9 eV in RHF/6-31G(d) and by 55.2 eV in MP2/6-31G(d). The fitted image itself lies 7.4 eV above the end in RHF/6-31G(d) and 5.9 eV above it in MP2. Correlation thus moves its height by 1.5 eV, which is small beside the collision energy but large on the scale of a migration barrier.

**Relation to the crystal**

The bond lengths are close to typical values for silicon and its oxide, but the free fragment lacks the surrounding lattice. When the hydrogen atoms were replaced by silicon neighbours at 2.35 Å in the geometric fit, the middle Si–O distance rose from 0.897 Å on the straight path to 1.619 Å after fitting. The neighbours thus change the fitted distance by 0.012 Å. This sizes the effect of the nearest neighbours on one distance of the initial geometry only. All atoms were free to move, and the elastic energy of a crystal that resists the opening of a bond was not computed.

The fitted height of 7.5 eV must not be read as a diffusion barrier. The measured barrier for oxygen in silicon is roughly 2.5 eV, while the present number belongs to an unrelaxed path, a small fragment and a doubtful spin state. At a rough furnace temperature of 1300 K, kT is 0.11 eV, so an error of several electronvolts would make a rate estimate meaningless. What the fit supplies is a set of structures from which a physical path search can start. The five fits took 289 descent iterations in total, and none of them needed an electronic-structure calculation. The full figures are in the numerical output.

Computed results

```
Input bonds Si-O, Si-Si, Si-H: 1.65, 2.35, 1.48 angstrom
Atoms, pairs, images with ends: 12, 66, 7
Image | central Si-O straight, target, fitted (angstrom)
  0 | 1.650  1.650  1.650
  1 | 1.280  1.650  1.617
  2 | 0.994  1.650  1.609
  3 | 0.878  1.650  1.607
  4 | 0.994  1.650  1.609
  5 | 1.280  1.650  1.617
  6 | 1.650  1.650  1.650
Si-O vector change |vB-vA|: 2.794 angstrom
Closest Si-O between images, straight: 0.878 angstrom
Closest Si-O between images, fitted: 1.585 angstrom
Middle image:
  S straight: 1.02074 1/angstrom^2
  S fitted: 0.00567 1/angstrom^2
  guaranteed Si-O floor: 0.876 angstrom
  outer Si-O target, fitted: 2.470, 2.415 angstrom
  smallest d/t straight: 0.532 (Si1-O3)
  smallest d/t fitted: 0.944 (O3-H7)
  largest d/t fitted: 1.099
  lowest internal curvature of S: 0.00086 1/angstrom^4
  negative internal curvatures: 0
  Si-O if fitted without weight: 1.365 angstrom
Descent iterations, images 1 to 5: [57, 63, 50, 64, 55]
Largest gradient error: 7.1e-09 1/angstrom^3
Two-atom passage | closest in images, between images (angstrom)
  head-on | 1.650  0.000
  waypoint at 0.825 | 1.650  1.476
Image | RHF/3-21G energy above end, straight, fitted (eV)
  0 | 0.00  0.00
  1 | 6.31  1.17
  2 | 35.21  3.98
  3 | 66.16  7.45
Largest atomic force, end: 0.48 eV/angstrom
Largest atomic force, straight middle: 310.79 eV/angstrom
Largest atomic force, fitted middle: 0.88 eV/angstrom
Neglected effects:
  RHF/6-31G(d) middle straight, fitted: 62.30, 7.37 eV
  MP2/6-31G(d) middle straight, fitted: 61.09, 5.86 eV
  triplet UHF minus singlet RHF, fitted middle: -1.47 eV
  Si caps, middle Si-O straight, fitted: 0.897, 1.619 angstrom
  kT at 1300 K: 0.112 eV
```
